\section*{Independent and shared variation in summed ferroelectric memory cell currents}

\section*{Question}

I am working on a memory array with hafnia ferroelectric transistors. Each cell is a transistor in series with a resistor, and one column wire collects the currents of 256 cells. All cells are switched on, and each should pass 100 nA at a read voltage of 0.1 V. The cell currents vary by 10 percent.

I get two different answers for the relative error of the summed current. If I say that every current may be 10 percent too high, the sum is 10 percent too high as well. A colleague says that the errors average out and that the sum is much better than a single cell. I then simulated the column. When I drew a random conductance for each cell, my colleague seemed to be right. When I kept the conductances equal and drew a random read voltage instead, the sum was as bad as one cell, however many cells I added. Each cell current varied by 10 percent in both runs.

What is the error of the sum, and why does adding cells help in one run and not in the other?

\section*{Answer}

The figure ``10 percent'' describes one cell. The error of a sum also depends on how the errors of different cells are related, and your two runs differ in just that.

\subsection*{The model}

Cell $k$ has conductance $G_k$, and all $N$ cells see the same read voltage $V$. The column current is
\begin{equation}
S=\sum_{k=1}^{N} I_k = V\sum_{k=1}^{N}G_k .
\end{equation}
I take ``10 percent'' to be a relative standard deviation and write
\begin{equation}
G_k=G(1+s\,e_k),\qquad V=V_0(1+c\,g).
\end{equation}
The random numbers $e_1,\dots,e_N$ and $g$ are independent, each with mean zero and variance one. Thus $s$ measures the variation that belongs to each cell, and $c$ the variation that all cells share. No Gaussian shape is assumed. With $I_0=GV_0$ the mean sum is $\langle S\rangle=NI_0$, here
\begin{equation}
256\times 100\ \mathrm{nA}=25.6\ \mu\mathrm{A}.
\end{equation}

\subsection*{First run: each cell has its own error}

Set $c=0$. The deviation of the sum from its mean is $I_0 s\sum_k e_k$. Its variance is
\begin{align}
\sigma_S^2 &= I_0^2s^2\Big\langle\Big(\sum_k e_k\Big)^2\Big\rangle\\
&= I_0^2s^2\Big[\sum_k\langle e_k^2\rangle+\sum_{j\ne k}\langle e_je_k\rangle\Big].
\end{align}
The first sum has $N$ terms, each equal to one. In the second, independence gives $\langle e_je_k\rangle=\langle e_j\rangle\langle e_k\rangle=0$. Therefore
\begin{equation}
\sigma_S=\sqrt N\,sI_0,\qquad
\frac{\sigma_S}{\langle S\rangle}=\frac{\sqrt N\,sI_0}{NI_0}=\frac{s}{\sqrt N}.
\end{equation}
For your column,
\begin{equation}
\frac{10\,\%}{\sqrt{256}}=\frac{10\,\%}{16}=0.625\,\% .
\end{equation}

The absolute error does not shrink. It grows from 10 nA for one cell to $16\times10\ \mathrm{nA}=0.16\ \mu$A for the column. The signal grows by 256 and the error by 16, so the relative error falls by 16. High cells partly compensate low ones, and the cross terms that would spoil this compensation vanish on average.

\subsection*{Second run: all cells have the same error}

Now set $s=0$, so that $I_k=I_0(1+cg)$ for every $k$. Any two cells have the covariance
\begin{equation}
\langle (I_j-I_0)(I_k-I_0)\rangle=I_0^2c^2\langle g^2\rangle=I_0^2c^2 ,
\end{equation}
whether $j$ and $k$ are equal or not. The variance of the sum has $N$ terms with $j=k$ and $N(N-1)$ terms with $j\neq k$:
\begin{equation}
\sigma_S^2=I_0^2c^2\,[N+N(N-1)]=N^2I_0^2c^2 .
\end{equation}
Hence
\begin{equation}
\frac{\sigma_S}{\langle S\rangle}=\frac{NcI_0}{NI_0}=c .
\end{equation}
The number of cells has cancelled. With $c=10\,\%$ the column error is $2.56\ \mu$A, sixteen times the error of the first run. The cross terms, which were zero before, now supply nearly all of the variance. The central limit theorem has not failed: it concerns sums of many independent (or weakly dependent) quantities, and here there is one random number, copied 256 times.

Your first argument, that all cells may be 10 percent high together, describes this second situation. With independent cells such a common deviation is very unlikely and does not give the typical size of the error. It would be the worst case only if 10 percent were a hard limit for each cell.

\subsection*{Both at once}

A real column has both kinds of variation. Define the average cell error and the shared error,
\begin{equation}
a=\frac{s}{N}\sum_k e_k,\qquad b=cg .
\end{equation}
Then $S=NI_0(1+a)(1+b)$. Both have mean zero, and $\langle a^2\rangle=(s^2/N^2)\,N=s^2/N$, $\langle b^2\rangle=c^2$. Since $a$ and $b$ are independent, the mean square factorizes:
\begin{align}
\frac{\langle S^2\rangle}{\langle S\rangle^2}
&=\langle(1+a)^2\rangle\,\langle(1+b)^2\rangle\\
&=\Big(1+\frac{s^2}{N}\Big)(1+c^2).
\end{align}
The linear terms $2\langle a\rangle$ and $2\langle b\rangle$ are zero. Subtracting one gives the relative variance,
\begin{equation}
\Big(\frac{\sigma_S}{\langle S\rangle}\Big)^2=\frac{s^2}{N}+c^2+\frac{s^2c^2}{N}.
\label{eq:main}
\end{equation}
The last term arises because the voltage multiplies the conductances. Within the model no approximation has been made. As $N\to\infty$ the error tends to $c$ from above, so $c$ is a floor.

The table gives the error of the sum in percent for $s=10\,\%$. It was found by enumerating cells and a voltage that each take two values, high or low with equal probability, and it agrees with Eq.~\eqref{eq:main}.
\begin{center}
\begin{tabular}{rrrr}
$N$ & $c=0$ & $c=1\,\%$ & $c=10\,\%$\\
1 & 10.000 & 10.050 & 14.177\\
16 & 2.500 & 2.693 & 10.311\\
64 & 1.250 & 1.601 & 10.079\\
256 & 0.625 & 1.179 & 10.020\\
1024 & 0.313 & 1.048 & 10.005
\end{tabular}
\end{center}

To see that the two-valued cells are not special, I also sampled 20\,000 columns of 256 cells with positive, skewed (gamma distributed) conductances and a Gaussian voltage error. The spreads were 0.621, 1.174 and 10.012 percent for the three values of $c$. They agree with the formula within the 2 percent relative tolerance that this sample size warrants.

Even a shared variation of 1 percent matters. The terms that fall with $N$ equal the floor term when
\begin{equation}
\frac{s^2(1+c^2)}{N_*}=c^2
\quad\Rightarrow\quad
N_*=\frac{s^2(1+c^2)}{c^2}\approx100 .
\end{equation}
At $N_*$ the error is $\sqrt2\,c$. All further cells together can reduce it only from $1.41\,\%$ towards $1\,\%$.

\subsection*{What removes the shared part}

Adding cells does not help, but a comparison can. Read a second column, with the same number of cells switched on, at the same voltage and the same moment. Call its average cell error $a'$. The ratio of the two sums is
\begin{equation}
\frac{S}{S'}=\frac{NI_0(1+a)(1+b)}{NI_0(1+a')(1+b)}=\frac{1+a}{1+a'}\approx1+a-a' .
\end{equation}
The factor $1+b$ cancels whatever its size, provided it is not zero. The last step keeps first order in the small quantities $a$ and $a'$. These are independent, so their variances add despite the minus sign:
\begin{equation}
\sigma_{S/S'}\approx\sqrt{\frac{s^2}{N}+\frac{s^2}{N}}=\sqrt2\,\frac{s}{\sqrt N}=0.884\,\% .
\end{equation}
Sampling with a 10 percent voltage variation gave 0.881 percent. The price of the cancellation is the cell variation of the second column. The method needs a truly common factor: an offset current added to one column would not cancel. Nor would the wire loss treated below, unless the cells that are on sit at similar positions in both columns. With $1\ \Omega$ of wire per cell and 128 cells on, the far half of a column sends its current through an extra $128\ \Omega$ and loses about $128\times10^{-6}\ \mathrm{S}\times128\ \Omega\approx1.6\,\%$ more than the near half, which exceeds the random error $\sqrt2\,s/\sqrt{128}=1.25\,\%$ of the ratio.

\subsection*{What the 0.625 percent means}

\textbf{Spread between columns.} If the conductances are fixed once the cells have been written, a given column repeats the same error at every read. The 0.625 percent is then the spread over many columns, and repeated reading does not reduce it. A correction measured for one column can remove it, as long as the same cells are switched on and their states do not drift.

\textbf{Counting cells.} Suppose that the column current is to tell how many cells are on, and that off cells carry no current. With $m$ cells on, the absolute error is $s\sqrt m$ in units of one cell current. For $m=256$ this is $0.1\times16=1.6$ cell currents. The step between 255 and 256 cells is one cell current, so an error of 0.625 percent is still too large to resolve it. The standard deviation equals half a step when
\begin{equation}
s\sqrt m=\tfrac12\quad\Rightarrow\quad m=\frac{1}{4s^2}=25 .
\end{equation}
The relative error improves with the number of cells while the counting error gets worse.

\textbf{A hard limit instead of a standard deviation.} If ``10 percent'' means that each current lies anywhere within $\pm h$ of nominal with equal probability, $h=0.1$, the relative variance of one cell is
\begin{equation}
\frac1{2h}\int_{-h}^{h}x^2\,dx=\frac{1}{2h}\,\frac{2h^3}{3}=\frac{h^2}{3}.
\end{equation}
Then $s=h/\sqrt3$, and the column error is $10\,\%/(16\sqrt3)=0.361\,\%$. So state which meaning you use.

\subsection*{What the model leaves out}

The figure of 0.625 percent is the contribution of independent cell variation alone. With the values assumed below, wire loss, heating and correlation between neighbours matter more, while threshold spread and electrical noise matter less.

\textbf{Wire resistance.} Let the column wire have resistance $r=1\ \Omega$ per cell, with the sense amplifier holding one end at zero volts. Count position $y$ in cells from that end. Let $v(y)$ be the wire voltage, $u=V_0-v$ the voltage across a cell, and $J(y)$ the wire current flowing towards the amplifier. Ohm's law and current conservation give
\begin{equation}
\frac{dv}{dy}=rJ,\qquad \frac{dJ}{dy}=-Gu .
\end{equation}
Since $u'=-v'=-rJ$, a second derivative gives $u''=rG\,u$. The conditions are $u(0)=V_0$ and $J(N)=0$, that is $u'(N)=0$. With $\kappa=\sqrt{rG}$ the solution is
\begin{equation}
u(y)=V_0\,\frac{\cosh[\kappa(N-y)]}{\cosh(\kappa N)} ,
\end{equation}
and the collected current is
\begin{equation}
S=G\int_0^N u\,dy=NGV_0\,\frac{\tanh x}{x},\qquad x=N\sqrt{rG}.
\end{equation}
Here $x=256\times10^{-3}=0.256$, and the sum is low by 2.13 percent. Solving the network cell by cell gives 2.14 percent. This is a shift and not a random error, but it depends on which cells are on, so one fixed correction does not serve all patterns. For small $x$ the loss is about $x^2/3=N^2rG/3$: at fixed $r$ and $G$, a longer column averages cell errors better and loses more in the wire.

\textbf{Temperature.} Take a resistance that rises by 0.1 percent per kelvin, a rough assumed value. Heating all cells by 60 K multiplies the current by $1/1.06$, a change of $-5.66$ percent. It is common to all cells, so summation leaves it untouched. A reference column at the same temperature and with the same coefficient cancels it, by the same algebra as for the voltage.

\textbf{Neighbours that resemble each other.} Between ``independent'' and ``shared'' lies variation that is similar in nearby cells, as a gradual change of film thickness could cause. Let the correlation at a distance of $d$ cells be $q^d$ with $q=e^{-1/4}$. There are $N-d$ pairs at distance $d$, each counted twice in the double sum, so
\begin{equation}
\Big\langle\Big(\sum_k e_k\Big)^2\Big\rangle=N+2\sum_{d=1}^{N-1}(N-d)\,q^d=7.917\,N .
\end{equation}
The column error becomes $0.625\,\%\times\sqrt{7.917}=1.76\,\%$. For $N$ much larger than the correlation length the factor approaches the constant $1+2q/(1-q)\approx8.0$. The error then still falls as $1/\sqrt N$, but as if there were about eight times fewer cells.

\textbf{Threshold voltage.} The polarization of the hafnia film sets the threshold voltage of the transistor, which varies from cell to cell. Take a channel of 10 k$\Omega$ at a gate overdrive of 1 V, in series with 990 k$\Omega$ on its drain side, and a threshold spread of 0.1 V. In the linear region the channel resistance is inversely proportional to the overdrive, so to first order it varies by 10 percent. The channel is 1 percent of the total resistance, and the cell current varies by $0.1\times0.01=0.1\,\%$. Integration over a Gaussian threshold distribution gives 0.104 percent. With these assumed values the effect is negligible beside your 10 percent, which would then come mainly from the resistors. The estimate requires the series resistor to dominate and the overdrive to be many times the threshold spread. The read overdrive is limited by the memory window and may be well below 1 V. With the nominal channel still at 10 k$\Omega$, the spread is about 0.25 percent at an overdrive of 0.5 V and 2 to 4 percent at 0.3 V, depending on how turn-off is modelled, because cells in the tail of the distribution come close to switching off.

\textbf{Electrical noise.} In a bandwidth $B=10$ MHz at 300 K, thermal noise plus full shot noise gives
\begin{equation}
\sqrt{(4k_BT\,NG+2e\langle S\rangle)B}=11.2\ \mathrm{nA},
\end{equation}
or 0.044 percent of the sum. Full shot noise overstates the noise of an ordinary resistor, so this is an upper estimate for these two sources. Amplifier noise and slow fluctuations from charge trapping are not included.

\subsection*{Beside a real array}

Your read voltage and cell current imply a total resistance of 1 M$\Omega$ per cell. A shared voltage variation of 10 percent means 10 mV, which is large for a regulated supply; I kept it to match your simulation. One percent, or 1 mV, is a milder case, and it already raises the column error from 0.625 to 1.18 percent. The assumption most at risk is that every cell sees the same voltage and temperature at all times and has an error unrelated to its neighbours'. With the values assumed above, wire loss shifts the sum by about 2 percent, heating shifts it by nearly 6 percent, and neighbour correlation raises the random error to about 1.8 percent. A column of this kind should therefore not be called accurate to 0.625 percent unless the wire loss and the shared changes are corrected and the independence of the cells has been measured.

For that measurement, record single-cell currents as well as sums over groups of adjacent cells, with different group sizes and many groups of each size. Correct each sum for the wire loss first, or compare only groups at the same position in different columns, because groups at different distances from the amplifier lose different fractions of their current. With $r=1\ \Omega$ and fully independent cells, uncorrected groups of 64 and 128 cells spread by about 1.3 and 1.2 percent instead of 1.25 and 0.88 percent, which imitates a shared error. The rules that follow assume that this effect has been removed. If the relative spread of the sums equals the single-cell spread divided by $\sqrt N$, independent variation dominates over that range. If it falls as $1/\sqrt N$ but stays above that value, neighbouring cells are correlated. If it levels off, the level estimates the part shared within a group. That part may be common to the whole column, or it may come from a correlation that reaches farther than the largest group; in the second case the spread falls again once the groups are made large enough. The groups must differ in the shared quantity too: if all are read at one voltage and one temperature, a common error moves every result together and does not appear in their spread.

The numerical output below lists the main values used here.

\section*{Table of computed values}
\begin{verbatim}
cells N = 256, sqrt(N) = 16
read voltage = 0.10 V, mean conductance = 1.00 uS
mean cell current = 100.0 nA
nominal sum = 25.60 uA
independent spread of one cell = 10.0 %, 10.0 nA
independent: sum error = 0.6250 %
independent: sum error = 0.1600 uA
independent: sum error = 1.60 cell currents
shared 10 % only: sum error = 10.0000 %
shared 10 % only: sum error = 2.5600 uA
shared 10 % only: sum error = 25.60 cell currents
ratio shared/independent = 16.00
table: sum error in %, independent spread 10 % throughout
     N   shared 0 %   shared 1 %  shared 10 %
     1      10.0000      10.0504      14.1774
    16       2.5000       2.6927      10.3108
    64       1.2500       1.6008      10.0786
   256       0.6250       1.1793      10.0197
  1024       0.3125       1.0477      10.0049
crossover for shared 1 %: N* = 100.01 cells
sampling, 20000 columns, shared 0 %: 0.621 %
sampling, shared 1 %: 1.174 %
sampling, shared 10 %: 10.012 %
sampling tolerance (relative) = 2.0 %
reference-column ratio: formula 0.884 %
reference-column ratio: sampling 0.881 %
uniform within +-10 %: formula 0.361 %
uniform within +-10 %: sampling 0.361 %
neglected effects:
wire resistance = 1.0 ohm per cell, x = 0.256
wire: loss of sum, ladder = 2.141 %
wire: loss of sum, continuum = 2.129 %
wire: voltage at far end = 3.20 mV
heating by 60 K at 0.1 %/K: shift of sum = -5.66 %
neighbour correlation length = 4 cells
neighbour correlation: variance factor = 7.917
neighbour correlation: sum error = 1.759 %
neighbour correlation: sampling = 1.751 %
channel 10.0 kohm, resistor 990.0 kohm
overdrive 1.0 V, threshold spread 0.1 V
threshold: one-cell spread, quadrature = 0.1042 %
threshold: one-cell spread, linear = 0.1000 %
noise bandwidth = 10 MHz, T = 300 K
noise, upper estimate = 11.16 nA, 0.0436 % of sum
\end{verbatim}
